# Spin and nuclear moments from hyperfine constants: the A-ratio test: verification in Python

```python
"""Spin and moments of a short-lived isotope from hyperfine constants A and B.

Result under test: lines J=1/2 -> J=3/2 without the upper level F=I-3/2 are
fitted perfectly by every trial spin It >= 1, but R = A_upper/A_lower becomes
  R_trial/R - 1 = 3(mt-m)[1-2 beta(m mt+1)] / [m(mt+1)(2mt+1)],
  m = I+1/2, mt = It+1/2, beta = B_upper/[2I(2I-1)A_upper].
If I and It are both at least 3/2, the missing interval is mispredicted by
  2 m A_upper (R_trial/R - 1).
Moments: mu = mu_ref A I/(A_ref I_ref), Q = Q_ref B/B_ref.
Frequencies in MHz, mu in nuclear magnetons, Q in barn.
Levels are labelled by the offset F-I.
"""
import numpy as np
from scipy.constants import physical_constants
from sympy import Rational
from sympy.physics.wigner import wigner_6j

JL, JU = 0.5, 1.5
FIVE = [(0.5, 1.5), (0.5, 0.5), (0.5, -0.5), (-0.5, 0.5), (-0.5, -0.5)]
SIX = FIVE + [(-0.5, -1.5)]

# Reference isotope and the electronic factors it calibrates
I_REF, MU_REF, Q_REF = 1.5, 2.0, 0.2
AL_REF, AU_REF, BU_REF = 1000.0, 100.0, 50.0
FIELD_L = AL_REF * I_REF * JL / MU_REF
FIELD_U = AU_REF * I_REF * JU / MU_REF
GRADIENT_U = BU_REF / Q_REF
R_REF = AU_REF / AL_REF

# Short-lived isotope used to generate the synthetic lines
I_TRUE, MU_TRUE, Q_TRUE = 2.0, 1.6, -0.24
SIGMA = 1.0


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


def rank2(ops, j, size):
    """Cartesian quadrupole tensor whose zz element is size when m=j."""
    one = np.eye(len(ops[0]))
    return [[size / (j * (2 * j - 1)) * (1.5 * (a @ b + b @ a)
             - (i == k) * j * (j + 1) * one)
             for k, b in enumerate(ops)] for i, a in enumerate(ops)]


def levels(I, J, mu, field, Q=0.0, gradient=0.0):
    """Level energies from the tensor Hamiltonian, keyed by F-I."""
    si, sj = spin_matrices(I), spin_matrices(J)
    dot = sum(np.kron(a, b) for a, b in zip(si, sj))
    H = mu * field / (I * J) * dot
    if Q != 0.0 and J >= 1 and I >= 1:
        tq, tv = rank2(si, I, Q), rank2(sj, J, gradient)
        H = H + sum(np.kron(tq[i][k], tv[i][k])
                    for i in range(3) for k in range(3)) / 6
    F2 = (I * (I + 1) + J * (J + 1)) * np.eye(len(H)) + 2 * dot
    f2, vec = np.linalg.eigh(F2)
    block = vec.conj().T @ H @ vec
    energy = np.real(np.diag(block))
    assert np.allclose(block, np.diag(energy), atol=1e-8)
    F = np.round(np.sqrt(1 + 4 * np.abs(f2)) - 1) / 2
    return {float(f - I): float(energy[F == f].mean()) for f in np.unique(F)}


def casimir(I, J, offset):
    """Coefficients of A and B in the level energy."""
    F = I + offset
    K = F * (F + 1) - I * (I + 1) - J * (J + 1)
    if J < 1 or I < 1:
        return K / 2, 0.0
    top = 0.75 * K * (K + 1) - I * (I + 1) * J * (J + 1)
    return K / 2, top / (2 * I * (2 * I - 1) * J * (2 * J - 1))


def line_positions(I, mu, Q, lines):
    low = levels(I, JL, mu, FIELD_L)
    up = levels(I, JU, mu, FIELD_U, Q, GRADIENT_U)
    return np.array([up[u] - low[l] for l, u in lines]), low, up


def fit(I, lines, positions):
    """Least squares for centroid, A_lower, A_upper, B_upper."""
    D = np.array([[1.0, -casimir(I, JL, l)[0], *casimir(I, JU, u)]
                  for l, u in lines])
    par, _, rank, _ = np.linalg.lstsq(D, positions, rcond=None)
    assert rank == 4
    rms = np.sqrt(np.mean((D @ par - positions) ** 2))
    return par, rms, np.linalg.inv(D.T @ D) * SIGMA ** 2


def missing_interval(I, A, B):
    hi, lo = casimir(I, JU, -0.5), casimir(I, JU, -1.5)
    return A * (hi[0] - lo[0]) + B * (hi[1] - lo[1])


def distortion_law(I, It, A, B):
    m, mt = I + 0.5, It + 0.5
    beta = B / (2 * I * (2 * I - 1) * A)
    return (3 * (mt - m) * (1 - 2 * beta * (m * mt + 1))
            / (m * (mt + 1) * (2 * mt + 1)))


# General tests over true spins, trial spins and quadrupole moments
count = 0
for I in (1.5, 2.0, 2.5, 3.5):
    for Q in (-0.24, 0.0, 0.31):
        pos, low, up = line_positions(I, MU_TRUE, Q, FIVE)
        true, rms, _ = fit(I, FIVE, pos)
        _, Al, Au, Bu = true
        m, q = I + 0.5, Bu / (2 * I * (2 * I - 1))
        assert rms < 1e-8
        assert np.isclose(MU_REF * Al * I / (AL_REF * I_REF), MU_TRUE)
        assert np.isclose(MU_REF * Au * I / (AU_REF * I_REF), MU_TRUE)
        assert np.isclose(Q_REF * Bu / BU_REF, Q, atol=1e-9)
        assert np.isclose(low[0.5] - low[-0.5], Al * m)
        assert np.isclose(up[1.5] - up[0.5],
                          (m + 1) * (Au + 2 * (m - 1) * q))
        assert np.isclose(up[0.5] - up[-0.5], m * (Au - 3 * q))
        gap = up[-0.5] - up[-1.5]
        assert np.isclose(gap, (m - 1) * (Au - 2 * (m + 1) * q))
        # An upper J=1/2 level has the same spin scaling as the lower one
        half = levels(I, 0.5, MU_TRUE, FIELD_U)
        A_half = MU_TRUE * FIELD_U / (I * 0.5)
        assert np.isclose(half[0.5] - half[-0.5], A_half * m)
        for It in np.arange(1.0, 5.0, 0.5):
            par, rms, _ = fit(It, FIVE, pos)
            assert rms < 1e-8
            mt = It + 0.5
            dp, d0 = up[1.5] - up[0.5], up[0.5] - up[-0.5]
            qt = (dp / (mt + 1) - d0 / mt) / (2 * mt + 1)
            assert np.isclose(par[1], Al * m / mt)
            assert np.isclose(par[2], d0 / mt + 3 * qt)
            assert np.isclose(par[3], 2 * It * (2 * It - 1) * qt, atol=1e-7)
            shift = par[2] / par[1] / (Au / Al) - 1
            assert np.isclose(shift, distortion_law(I, It, Au, Bu), atol=1e-9)
            mu_t = MU_REF * par[1] * It / (AL_REF * I_REF)
            assert np.isclose(mu_t / MU_TRUE, (It / mt) / (I / m))
            if It >= 1.5:
                miss = missing_interval(It, par[2], par[3]) - gap
                assert np.isclose(miss, 2 * m * Au * shift, atol=1e-7)
            count += 1

# Worked example
pos, low, up = line_positions(I_TRUE, MU_TRUE, Q_TRUE, FIVE)
pos0, _, _ = line_positions(I_TRUE, MU_TRUE, 0.0, FIVE)
print(f"Reference: I = {I_REF}, mu = {MU_REF} mu_N, Q = {Q_REF} b")
print(f"Reference A_l, A_u, B_u = {AL_REF}, {AU_REF}, {BU_REF} MHz")
print(f"Reference ratio A_u/A_l = {R_REF:.5f}")
print(f"Assumed error of each line = {SIGMA} MHz")
print("Five lines from true centroid (F_l-I -> F_u-I), MHz:")
for (l, u), x in zip(FIVE, pos):
    print(f"  {l:+.1f} -> {u:+.1f}: {x:9.3f}")
print(f"Lower splitting = {low[0.5]-low[-0.5]:.3f} MHz")
print(f"Upper intervals from top = {up[1.5]-up[0.5]:.3f}, "
      f"{up[0.5]-up[-0.5]:.3f}, {up[-0.5]-up[-1.5]:.3f} MHz")

trials = np.arange(1.0, 4.0, 0.5)
results = {}
print("Fits: trial I, A_l, A_u, B_u, centroid (MHz), rms (MHz)")
for It in trials:
    par, rms, cov = fit(It, FIVE, pos)
    ratio = par[2] / par[1]
    grad = np.array([0, -ratio / par[1], 1 / par[1], 0])
    err = np.sqrt(grad @ cov @ grad)
    results[float(It)] = (par, cov, ratio, err)
    print(f"  {It:.1f} {par[1]:9.3f} {par[2]:8.3f} {par[3]:9.3f} "
          f"{par[0]:8.3f} {rms:.1e}")
print("Ratio: trial I, A_u/A_l, error, distortion %, deviation/error,"
      " distortion % if Q=0")
for It, (par, cov, ratio, err) in results.items():
    p0, _, _ = fit(It, FIVE, pos0)
    print(f"  {It:.1f} {ratio:.5f} {err:.5f} {100*(ratio/R_REF-1):+8.3f} "
          f"{(ratio-R_REF)/err:+7.1f} {100*(p0[2]/p0[1]/R_REF-1):+8.3f}")
print("Moments: trial I, mu (mu_N), Q (b), third upper interval (MHz)")
for It, (par, cov, ratio, err) in results.items():
    mu_t = MU_REF * par[1] * It / (AL_REF * I_REF)
    third = (f"{missing_interval(It, par[2], par[3]):.3f}"
             if It >= 1.5 else "no such level")
    print(f"  {It:.1f} {mu_t:.4f} {Q_REF*par[3]/BU_REF:+.4f} {third}")

best = min(results, key=lambda s: abs(results[s][2] / R_REF - 1))
assert best == I_TRUE
assert all(abs(r[2] - R_REF) > 5 * r[3]
           for s, r in results.items() if s != best)
par, cov, _, _ = results[best]
mu = MU_REF * par[1] * best / (AL_REF * I_REF)
dmu = MU_REF * best / (AL_REF * I_REF) * np.sqrt(cov[1, 1])
Q = Q_REF * par[3] / BU_REF
dQ = abs(Q_REF / BU_REF) * np.sqrt(cov[3, 3])
assert np.isclose(mu, MU_TRUE) and np.isclose(Q, Q_TRUE)
mu_n = physical_constants["nuclear magneton"][0]
print(f"Selected spin I = {best:.1f}")
print(f"Errors of A_l, A_u, B_u = {np.sqrt(cov[1,1]):.3f}, "
      f"{np.sqrt(cov[2,2]):.3f}, {np.sqrt(cov[3,3]):.3f} MHz")
print(f"mu = {mu:.4f} +- {dmu:.4f} mu_N = {mu*mu_n:.4e} J/T")
print(f"Q = {Q:.4f} +- {dQ:.4f} b = {100*Q:.2f} fm^2")
beta = par[3] / (2 * best * (2 * best - 1) * par[2])
print(f"beta = {beta:.5f}")

# Blind case: two spins share all six positions and the reference ratio
It = 2.5
m, mt = I_TRUE + 0.5, It + 0.5
beta_blind = 1 / (2 * (m * mt + 1))
B_blind = beta_blind * par[2] * 2 * I_TRUE * (2 * I_TRUE - 1)
Q_blind = B_blind / GRADIENT_U
pos6, _, _ = line_positions(I_TRUE, MU_TRUE, Q_blind, SIX)
print(f"Blind case for I = {I_TRUE} and {It}: beta = {beta_blind:.5f}, "
      f"Q = {Q_blind:.4f} b")
for s in (I_TRUE, It):
    p, rms, _ = fit(s, SIX, pos6)
    assert rms < 1e-8 and np.isclose(p[2] / p[1], R_REF)
    spin = Rational(int(2 * s), 2)
    jl, ju = Rational(1, 2), Rational(3, 2)
    total = []
    for F in (spin + jl, spin - jl):
        total.append(sum(float((2*F + 1) * (2*G + 1)
                         * wigner_6j(jl, ju, 1, G, F, spin) ** 2)
                         for G in (spin + ju, spin + jl, spin - jl, spin - ju)
                         if abs(G - F) <= 1))
    strength = total[0] / total[1]
    assert np.isclose(strength, (s + 1) / s)
    print(f"  I={s}: A_l, A_u, B_u = {p[1]:.3f}, {p[2]:.3f}, {p[3]:.3f} MHz;"
          f" A_u/A_l = {p[2]/p[1]:.5f}; strength ratio = {strength:.4f}")
# In the main example, far from the blind value, the sixth line exposes spin 5/2
pos6, _, _ = line_positions(I_TRUE, MU_TRUE, Q_TRUE, SIX)
_, rms_wrong, _ = fit(It, SIX, pos6)
assert rms_wrong > SIGMA
print(f"Six-line rms in main example for I = {It}: {rms_wrong:.3f} MHz")
print(f"Trial fits compared with the distortion law: {count}")
print("OK")
```

It prints:

```
Reference: I = 1.5, mu = 2.0 mu_N, Q = 0.2 b
Reference A_l, A_u, B_u = 1000.0, 100.0, 50.0 MHz
Reference ratio A_u/A_l = 0.10000
Assumed error of each line = 1.0 MHz
Five lines from true centroid (F_l-I -> F_u-I), MHz:
  +0.5 -> +1.5:  -435.000
  +0.5 -> +0.5:  -592.500
  +0.5 -> -0.5:  -780.000
  -0.5 -> +0.5:   907.500
  -0.5 -> -0.5:   720.000
Lower splitting = 1500.000 MHz
Upper intervals from top = 157.500, 187.500, 142.500 MHz
Fits: trial I, A_l, A_u, B_u, centroid (MHz), rms (MHz)
  1.0  1000.000   78.500   -31.000  -45.000 3.0e-13
  1.5   750.000   69.000   -49.500  -15.375 5.9e-13
  2.0   600.000   60.000   -60.000    0.000 7.6e-14
  2.5   500.000   52.589   -66.071    9.308 3.0e-13
  3.0   428.571   46.607   -69.643   15.536 1.6e-13
  3.5   375.000   41.750   -71.750   20.000 3.3e-13
Ratio: trial I, A_u/A_l, error, distortion %, deviation/error, distortion % if Q=0
  1.0 0.07850 0.00035  -21.500   -61.5  -12.000
  1.5 0.09200 0.00033   -8.000   -23.9   -4.000
  2.0 0.10000 0.00035   +0.000    +0.0   +0.000
  2.5 0.10518 0.00037   +5.179   +14.2   +2.143
  3.0 0.10875 0.00039   +8.750   +22.6   +3.333
  3.5 0.11133 0.00041  +11.333   +27.8   +4.000
Moments: trial I, mu (mu_N), Q (b), third upper interval (MHz)
  1.0 1.3333 -0.1240 no such level
  1.5 1.5000 -0.1980 118.500
  2.0 1.6000 -0.2400 142.500
  2.5 1.6667 -0.2643 158.036
  3.0 1.7143 -0.2786 168.750
  3.5 1.7500 -0.2870 176.500
Selected spin I = 2.0
Errors of A_l, A_u, B_u = 0.400, 0.217, 1.292 MHz
mu = 1.6000 +- 0.0011 mu_N = 8.0813e-27 J/T
Q = -0.2400 +- 0.0052 b = -24.00 fm^2
beta = -0.08333
Blind case for I = 2.0 and 2.5: beta = 0.05882, Q = 0.1694 b
  I=2.0: A_l, A_u, B_u = 600.000, 60.000, 42.353 MHz; A_u/A_l = 0.10000; strength ratio = 1.5000
  I=2.5: A_l, A_u, B_u = 500.000, 50.000, 58.824 MHz; A_u/A_l = 0.10000; strength ratio = 1.4000
Six-line rms in main example for I = 2.5: 2.834 MHz
Trial fits compared with the distortion law: 96
OK
```
